Ni(110), p-polarised pump and p-polarised second harmonic: how large is the contrast when M is reversed?

PROBLEM

A Ni crystal with an ideal (110) surface is held at 300 K. The compiled Curie temperature of bulk Ni is 627.5 K (listed by M. Pajda 2001), so I treat the crystal as ferromagnetic. I take x along [001], y along [11̄0] and z along the outward normal [110]. The plane of incidence is xz, the angle of incidence is θ = 45°, and a field saturates M along +y or −y (transverse geometry). Both pump and detected light are p-polarised (pp).

The optical numbers below are assumed parameters of a model metal with the symmetry of Ni(110), so the final contrast belongs to the model.

Assumed complex refractive indices, for the time factor exp(−iωt):
  at ω: n₁ = 2.5 + 4.4i
  at 2ω: n₂ = 1.6 + 2.4i

Assumed surface elements, even in M:
  χzzz = 1.0 nm²/V
  χzxx = 0.1 nm²/V
  χxxz = χxzx = 0.2 nm²/V

Assumed surface elements, odd in M, written χ = ig for M along +y:
  gxxx = 0.05 nm²/V
  gxzz = −0.1 nm²/V
  gzzx = gzxz = 0.1 nm²/V

The mean of the two count rates, for +M and −M, is 500 s⁻¹.

Find (a) which elements enter and their parity in M, (b) the asymmetry A = [I(+M) − I(−M)]/[I(+M) + I(−M)] and the two count rates, (c) what A becomes when nothing dissipates.

Premises: the source is a thin electric-dipole sheet on the vacuum side of the metal, the pump is undepleted, and n₁ and n₂ do not depend on M. With complex amplitudes, the sheet polarisation is Pᵢ(2ω) = ε₀ Σ χᵢⱼₖ Eⱼ(ω)Eₖ(ω). Its unit is (F/m)(m²/V)(V²/m²) = C/m, as a dipole moment per area must have.

SOLUTION

(a) Symmetry

M is an axial vector, so inversion leaves it alone, while a third-rank polar tensor changes sign. In the centrosymmetric bulk this gives χ(M) = −χ(M) = 0, magnetised or not. The dipole signal therefore comes from the surface, whose point group without M is mm2.

The mirror y → −y preserves an axial M along y. Elements with an odd number of y indices must then vanish. With Ey = 0 in the pump, Py vanishes too.

The mirror x → −x reverses this M. Hence χᵢⱼₖ(−M) = (−1)^p χᵢⱼₖ(M), where p counts the x indices. For pp I am left with:
  even in M: χzzz, χzxx, χxxz
  odd in M: χxxx, χxzz, χzzx

(b) From the elements to the contrast

First I need the pump field at the sheet. Let qⱼ = √(nⱼ² − sin²θ), with the root that decays into the metal. The transmitted pump wave has wavevector (ω/c)(sinθ, 0, −q₁). Transversality gives Ex/Ez = q₁/sinθ inside. Since Ex and n²Ez are continuous, the ratio on the vacuum side is

  u = Ex/Ez = q₁/(n₁² sinθ).

Next, the emission. Let K = 2ω/c, let S be the outgoing vacuum amplitude along (−cosθ, 0, sinθ), and let T be the amplitude of the wave going into the metal, defined by Hy = −cε₀T. Maxwell's equations across the sheet give the jumps (vacuum minus metal)

  ΔHy = 2iωPx,  ΔEx = −iK sinθ Pz/ε₀.

Inserting the two waves, I get

  S − T = −iKPx/ε₀
  S cosθ + T q₂/n₂² = iK sinθ Pz/ε₀.

Eliminating T,

  S = (iK sinθ/ε₀)(Pz − vPx)/(cosθ + q₂/n₂²),  v = q₂/(n₂² sinθ).

The unit is (1/m)(C/m)/(F/m) = V/m, as it should be.

Now I insert P and drop the factors common to both directions of M. The amplitude for ±M is proportional to a₊ ± a₋, with

  a₊ = χzzz + χzxx u² − 2χxxz uv
  a₋ = 2χzzx u − v(χxzz + χxxx u²).

The factors 2 count the two orders of the pump indices. Write a₋/a₊ = k exp(iφ). Then

  I(±M) ∝ |a₊|² (1 + k² ± 2k cosφ),

and therefore

  A = 2k cosφ/(1 + k²).

Here k and φ belong to the weighted sums a₋ and a₊. A ratio of two bare tensor elements would miss the factors u and v.

Numbers:
  Re u = 0.141, Im u = −0.243
  Re v = 0.286, Im v = −0.405
  Re a₊ = 1.02 nm²/V, Im a₊ = 0.0438 nm²/V
  Re a₋ = 0.0890 nm²/V, Im a₋ = 0.0587 nm²/V

The units cancel in the ratio:
  k = 0.104
  φ = 0.541 rad = 31.0°
  A = 0.177 = 17.7 %

With mean rate R̄, the two rates are R̄(1 ± A):
  +M: 589 s⁻¹
  −M: 411 s⁻¹

The odd elements were put in a quarter cycle away from the even ones, yet φ comes out below π/4. Since all the even elements and all the g are real, the shift away from ±π/2 comes from the complex u and v.

(c) No dissipation

Time reversal conjugates the complex amplitudes and reverses M. If the response is reversible, the reversed motion also obeys the constitutive law, so P* = ε₀χ(−M)E*E*. Conjugating and comparing with the original law gives

  χ(−M) = χ(M)*.

Even elements are then real and odd ones imaginary. The assumed sheet already has this form. What remains is to make the substrate lossless, which means real n₁² and n₂², taken as nonzero. Each qⱼ is then real for nⱼ² above sin²θ and imaginary for nⱼ² below it; u follows q₁ and v follows q₂. This gives three cases, taking a₊ and a₋ both nonzero.

Transparent substrate, with n₁² and n₂² both above sin²θ: u and v are real. Then a₊ is real and a₋ imaginary, so φ = ±π/2 and A = 0. The magnetic part still adds k² to the intensity, equally for both directions of M.

Reflecting substrate, with n₁² and n₂² both below sin²θ: u and v are imaginary. The terms of a₊ contain u² and uv and stay real. Each term of a₋ has an odd number of factors u and v, which turns it from imaginary to real. Now φ = 0 or π, and |A| = 2k/(1 + k²), the largest value that this k allows.

Mixed substrate, with one of n₁² and n₂² above sin²θ and the other below: one of u and v is real and the other imaginary. Then uv is imaginary while u² is real, so a₊ and a₋ are in general both complex. The phase φ now depends on the sizes of the elements and of u and v, and A = 2k cosφ/(1 + k²) is in general neither zero nor ±2k/(1 + k²).

So absence of dissipation fixes the phase between the tensor elements at a quarter cycle, but A vanishes when the field factors are real as well.

RESULT

For the model metal with the symmetry of Ni(110), reversing the transverse M in pp geometry gives A = 17.7 %, with k = 0.104 and φ = 31.0°.